# Hydrogen fugacity and Sieverts solubility at high pressure: verification in Python

```python
"""Hydrogen gas nonideality and Sieverts solubility.

Result under test: for a gas with p (V - b) = R T, the dilute equilibrium
solubility of atomic hydrogen in a metal exceeds the ideal-gas value at the
same temperature T, pressure p and metal stress by exp(p b / (2 R T)).
V: volume per mole of H2; b: covolume; phi: fugacity / pressure;
Z: p V / (R T); theta: fraction of interstitial sites filled;
v_H: partial molar volume of dissolved H; stress: mean normal stress,
positive in tension. Pressures are in bar and molar volumes in cm3/mol.
Material and pair-potential parameters are rough typical values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

R_J = constants.R
R_BAR = constants.R * 10.0        # bar cm3 / (mol K)
T0, P0, COVOLUME = 300.0, 1000.0, 15.84


def log_phi_from_eos(z_of_density, temperature, pressure, density_max):
    """Find the density, then integrate the residual Helmholtz energy."""
    rt = R_BAR * temperature
    density = brentq(lambda n: n * rt * z_of_density(n) - pressure,
                     1e-9, density_max, xtol=1e-15, rtol=1e-13)
    residual = quad(lambda n: (z_of_density(n) - 1.0) / n,
                    0.0, density, epsabs=1e-12, epsrel=1e-11)[0]
    z = z_of_density(density)
    return residual + z - 1.0 - np.log(z), z


def covolume_z(density):
    return 1.0 / (1.0 - COVOLUME * density)


def sieverts_gain(temperature, pressure):
    return np.exp(pressure * COVOLUME / (2.0 * R_BAR * temperature))


# Fugacity: density integral against the closed form.
for temperature in (250.0, 300.0, 400.0):
    for pressure in (100.0, 700.0, 1000.0):
        numeric, _ = log_phi_from_eos(covolume_z, temperature, pressure,
                                      0.99 / COVOLUME)
        assert abs(numeric - 2 * np.log(sieverts_gain(temperature, pressure))) < 1e-8

log_phi, z_gas = log_phi_from_eos(covolume_z, T0, P0, 0.99 / COVOLUME)
phi = np.exp(log_phi)
gain = sieverts_gain(T0, P0)
assert 0.365 < gain - 1.0 < 0.375
assert 1.0 + log_phi / 2.0 < gain and np.sqrt(z_gas) < gain

# Rough parameters for austenitic stainless steel.
S0 = 270.0                         # mol H / (m3 MPa^0.5)
HEAT_SOLUTION = 6000.0             # J / mol H
METAL_VOLUME = 7.1                 # cm3 / mol metal atoms, one site per atom
V_H = 2.0                          # cm3 / mol H
sieverts_constant = S0 * np.exp(-HEAT_SOLUTION / (R_J * T0))
site_density = 1e6 / METAL_VOLUME  # mol sites / m3
site_constant = sieverts_constant / site_density  # per MPa^0.5


def equilibrium_filling(constant, log_fugacity_mpa, stress_bar):
    """Minimize the free energy per site, divided by RT, over filling."""
    energy = (-np.log(constant) - stress_bar * V_H / (R_BAR * T0)
              - 0.5 * log_fugacity_mpa)

    def free_energy(log_theta):
        theta = np.exp(log_theta)
        return (theta * (energy + log_theta)
                + (1.0 - theta) * np.log1p(-theta))

    best = minimize_scalar(free_energy, bounds=(-30.0, -0.01),
                           method="bounded",
                           options={"xatol": 1e-10, "maxiter": 500})
    assert best.success
    return np.exp(best.x)


log_p_mpa = np.log(P0 / 10.0)
TENSION = 2000.0                   # bar, equal to 200 MPa
for stress in (0.0, -P0, TENSION):
    trace = site_constant * 1e-4   # makes site filling negligible
    ideal = equilibrium_filling(trace, log_p_mpa, stress)
    real = equilibrium_filling(trace, log_p_mpa + log_phi, stress)
    assert abs(real / ideal / gain - 1.0) < 1e-5
    unstressed = equilibrium_filling(trace, log_p_mpa, 0.0)
    expected = np.exp(stress * V_H / (R_BAR * T0))
    assert abs(ideal / unstressed / expected - 1.0) < 1e-5

c_ideal = sieverts_constant * np.sqrt(P0 / 10.0)
c_real = c_ideal * gain
compression = np.exp(-P0 * V_H / (R_BAR * T0))
tension_factor = np.exp(TENSION * V_H / (R_BAR * T0))
c_immersed = c_real * compression
theta_ideal = equilibrium_filling(site_constant, log_p_mpa, -P0)
theta_real = equilibrium_filling(site_constant, log_p_mpa + log_phi, -P0)
full_gain = theta_real / theta_ideal
assert abs(full_gain / gain - 1.0) < theta_real
assert abs(theta_real * site_density / c_immersed - 1.0) < 2 * theta_real

# Separate estimate of gas nonideality from a rough H2 pair potential.
SIGMA_NM, WELL_K = 0.293, 37.0
sphere_scale = (2 * np.pi / 3 * constants.N_A
                * (SIGMA_NM * 1e-9) ** 3 * 1e6)


def pair_model(temperature):
    def boltzmann(x):
        return np.exp(-4 * WELL_K / temperature * (x ** -12 - x ** -6))

    inner = quad(lambda x: (boltzmann(x) - 1) * x * x, 0, 1)[0]
    outer = quad(lambda x: (boltzmann(x) - 1) * x * x, 1, np.inf)[0]
    second_virial = -3 * sphere_scale * (inner + outer)
    diameter = quad(lambda x: 1 - boltzmann(x), 0, 1)[0]
    hard_virial = sphere_scale * diameter ** 3
    attraction = hard_virial - second_virial

    def z_of_density(density):
        eta = hard_virial * density / 4
        hard = (1 + eta + eta ** 2 - eta ** 3) / (1 - eta) ** 3
        return hard - attraction * density

    log_phi_pair, z_pair = log_phi_from_eos(z_of_density, temperature, P0, 0.06)
    return second_virial, z_pair, np.exp(log_phi_pair / 2)


pair_results = {t: pair_model(t) for t in (250.0, 300.0, 350.0)}
assert abs(pair_results[300.0][2] / gain - 1.0) < 0.05

# Slowest diffusion mode, with both surfaces held at fixed concentration.
D0, DIFFUSION_BARRIER = 9e-7, 54000.0  # m2/s and J/mol
diffusivity = D0 * np.exp(-DIFFUSION_BARRIER / (R_J * T0))
FOIL, SHEET = 10e-6, 1e-3              # m
foil_time = FOIL ** 2 / (np.pi ** 2 * diffusivity)
sheet_time = SHEET ** 2 / (np.pi ** 2 * diffusivity)
points = 400
step = 1.0 / (points + 1)
lowest = eigh_tridiagonal(np.full(points, 2 / step ** 2),
                          np.full(points - 1, -1 / step ** 2),
                          eigvals_only=True, select="i",
                          select_range=(0, 0))[0]
assert abs(FOIL ** 2 / (diffusivity * lowest) / foil_time - 1) < 1e-4

print(f"Temperature: {T0:.0f} K")
print(f"Gas pressure: {P0:.0f} bar")
print(f"Covolume b: {COVOLUME:.2f} cm3/mol")
print(f"RT: {R_J * T0:.1f} J/mol")
print(f"p b: {P0 * COVOLUME / 10:.1f} J/mol")
print(f"Ideal molar volume RT/p: {R_BAR * T0 / P0:.2f} cm3/mol")
print(f"Real molar volume: {z_gas * R_BAR * T0 / P0:.2f} cm3/mol")
print(f"Compressibility factor Z: {z_gas:.4f} (no unit)")
print(f"ln phi = p b/(RT): {log_phi:.4f} (no unit)")
print(f"Fugacity coefficient phi: {phi:.4f} (no unit)")
print(f"Fugacity: {P0 * phi:.0f} bar")
print(f"Solubility ratio sqrt(phi): {gain:.4f} (no unit)")
print(f"Solubility rise: {100 * (gain - 1):.1f} percent")
print(f"Linear estimate of rise: {50 * log_phi:.1f} percent")
print(f"Rise if sqrt(Z) is wrongly used: {100 * (np.sqrt(z_gas) - 1):.1f} percent")
for pressure in (100.0, 350.0, 700.0):
    print(f"Rise at {pressure:.0f} bar, 300 K: "
          f"{100 * (sieverts_gain(T0, pressure) - 1):.1f} percent")
print(f"Steel solubility prefactor: {S0:.0f} mol H/(m3 MPa^0.5)")
print(f"Steel heat of solution: {HEAT_SOLUTION / 1000:.1f} kJ/mol H")
print(f"Sieverts constant at 300 K: {sieverts_constant:.2f} mol H/(m3 MPa^0.5)")
print(f"Metal molar volume: {METAL_VOLUME:.1f} cm3/mol")
print(f"Dissolved-H molar volume: {V_H:.1f} cm3/mol")
print(f"Ideal-gas solubility, no lattice work: {c_ideal:.1f} mol H/m3")
print(f"Real-gas solubility, no lattice work: {c_real:.1f} mol H/m3")
print(f"Lattice compression factor: {compression:.4f} (no unit)")
print(f"Real-gas solubility, immersed foil: {c_immersed:.1f} mol H/m3")
print(f"Net rise above low-pressure law: {100 * (gain * compression - 1):.1f} percent")
print(f"Mean tension considered: {TENSION / 10:.0f} MPa")
print(f"Factor from that tension: {tension_factor:.4f} (no unit)")
print(f"Site filling, immersed foil: {1e6 * theta_real:.0f} H per million sites")
print(f"Rise with site filling included: {100 * (full_gain - 1):.2f} percent")
print(f"Pair-potential diameter: {SIGMA_NM:.3f} nm")
print(f"Pair-potential well depth / k_B: {WELL_K:.0f} K")
print(f"Pair-model second virial at 300 K: {pair_results[300.0][0]:.2f} cm3/mol")
print(f"Pair-model Z at 300 K, 1000 bar: {pair_results[300.0][1]:.3f} (no unit)")
for temperature, result in pair_results.items():
    print(f"Rise at {temperature:.0f} K, 1000 bar, constant b: "
          f"{100 * (sieverts_gain(temperature, P0) - 1):.1f} percent")
    print(f"Rise at {temperature:.0f} K, 1000 bar, pair model: "
          f"{100 * (result[2] - 1):.1f} percent")
print(f"Diffusion prefactor: {D0 * 1e4:.1e} cm2/s")
print(f"Diffusion barrier: {DIFFUSION_BARRIER / 1000:.0f} kJ/mol")
print(f"Diffusivity at 300 K: {diffusivity * 1e4:.2e} cm2/s")
print(f"Foil thickness: {FOIL * 1e6:.0f} um")
print(f"Foil relaxation time: {foil_time / 3600:.1f} h")
print(f"Sheet thickness: {SHEET * 1e3:.0f} mm")
print(f"Sheet relaxation time: {sheet_time / constants.year:.1f} years")
print("PASS")
```

It prints:

```
Temperature: 300 K
Gas pressure: 1000 bar
Covolume b: 15.84 cm3/mol
RT: 2494.3 J/mol
p b: 1584.0 J/mol
Ideal molar volume RT/p: 24.94 cm3/mol
Real molar volume: 40.78 cm3/mol
Compressibility factor Z: 1.6350 (no unit)
ln phi = p b/(RT): 0.6350 (no unit)
Fugacity coefficient phi: 1.8871 (no unit)
Fugacity: 1887 bar
Solubility ratio sqrt(phi): 1.3737 (no unit)
Solubility rise: 37.4 percent
Linear estimate of rise: 31.8 percent
Rise if sqrt(Z) is wrongly used: 27.9 percent
Rise at 100 bar, 300 K: 3.2 percent
Rise at 350 bar, 300 K: 11.8 percent
Rise at 700 bar, 300 K: 24.9 percent
Steel solubility prefactor: 270 mol H/(m3 MPa^0.5)
Steel heat of solution: 6.0 kJ/mol H
Sieverts constant at 300 K: 24.36 mol H/(m3 MPa^0.5)
Metal molar volume: 7.1 cm3/mol
Dissolved-H molar volume: 2.0 cm3/mol
Ideal-gas solubility, no lattice work: 243.6 mol H/m3
Real-gas solubility, no lattice work: 334.6 mol H/m3
Lattice compression factor: 0.9229 (no unit)
Real-gas solubility, immersed foil: 308.9 mol H/m3
Net rise above low-pressure law: 26.8 percent
Mean tension considered: 200 MPa
Factor from that tension: 1.1739 (no unit)
Site filling, immersed foil: 2188 H per million sites
Rise with site filling included: 37.29 percent
Pair-potential diameter: 0.293 nm
Pair-potential well depth / k_B: 37 K
Pair-model second virial at 300 K: 13.22 cm3/mol
Pair-model Z at 300 K, 1000 bar: 1.618 (no unit)
Rise at 250 K, 1000 bar, constant b: 46.4 percent
Rise at 250 K, 1000 bar, pair model: 40.7 percent
Rise at 300 K, 1000 bar, constant b: 37.4 percent
Rise at 300 K, 1000 bar, pair model: 34.7 percent
Rise at 350 K, 1000 bar, constant b: 31.3 percent
Rise at 350 K, 1000 bar, pair model: 30.1 percent
Diffusion prefactor: 9.0e-03 cm2/s
Diffusion barrier: 54 kJ/mol
Diffusivity at 300 K: 3.57e-12 cm2/s
Foil thickness: 10 um
Foil relaxation time: 7.9 h
Sheet thickness: 1 mm
Sheet relaxation time: 9.0 years
PASS
```
